Unit-transmission peaks of N identical barriers

**Problem**

A particle of constant mass m and energy E > 0 meets N ≥ 2 identical barriers at equal distances. One barrier and the spacer after it form a cell of length d. The potential V(x) is real and bounded. It is zero in the leads and spacers, V ≥ 0 in the barriers, and not zero throughout. The particles do not interact, and nothing scatters them inelastically.

(a) Express the transmission probability T_N through that of one barrier, T₁, and the Bloch phase φ per cell of the infinite periodic chain.

(b) At how many energies in one miniband is T_N = 1, and where do they lie?

(c) Find the positions and widths of the lowest peaks for N = 5 rectangular barriers of height V₀ = 0.3 eV and width b = 2 nm, with spacers w = 6 nm and m equal to 0.1 electron masses. These are round model parameters.

**A first estimate by scaling**

Between N barriers there are N−1 wells. If the barriers are fairly opaque, each well has a level near some energy E₀, and tunnelling couples neighbours.

To find E₀, let the wave leak a distance 1/κ₀ into each barrier and fit half a wavelength into L = w + 2/κ₀. Neglecting E beside V₀ gives κ₀ = √(2mV₀)/ħ. With 2m/ħ² = 2.625 nm⁻² per eV,

κ₀ = √(2.625 × 0.3) nm⁻¹ = 0.887 nm⁻¹, L = 8.25 nm,

E₀ ≈ π²/(2.625 × 8.25²) eV ≈ 55 meV.

A particle of speed v strikes a given barrier once per time 2L/v, and each time an amplitude of about √T₁ passes. These contributions add in phase, because the next well has the same level. The coupling energy is therefore Δ ≈ (ħv/2L)√T₁. Since ħv = 2E₀/k and kL = π, we have ħv/2L = E₀/π, so

Δ ≈ E₀√T₁/π.

The amplitudes a_j in the wells j = 1, …, N−1 obey

E a_j = E₀ a_j − Δ(a_{j+1} + a_{j−1}), a₀ = a_N = 0.

The solution a_j ∝ sin jφ satisfies the condition at j = N if sin Nφ = 0. This gives N−1 levels,

E_m = E₀ − 2Δ cos φ_m, φ_m = mπ/N, m = 1, …, N−1,

in a band of width 4Δ.

A level decays through the two outer barriers. Because Σ sin² jφ_m = N/2, each end well holds the fraction (2/N) sin² φ_m of the probability. It leaks at the rate T₁v/2L. The two ends together give the energy width

Γ_m ≈ (4/N) sin² φ_m · E₀T₁/π.

For a crude number take the bare exponential, T₁ ~ exp(−2κ₀b) = exp(−3.55) ≈ 0.029. Then Δ ≈ 3 meV, the band is about 12 meV wide, and the four widths are about 0.14 meV for the outer levels and 0.4 meV for the inner ones.

The estimate suggests N−1 resonances. It does not prove that they reach unity, nor that there are no others.

**Exact solution: the matrix of one cell**

At each cell edge define amplitudes A and B by

ψ = A + B, ψ′ = ik(A − B), k = √(2mE)/ħ.

Let M take the amplitudes at the right edge to those at the left edge. A wave incident from the left has (1, r) on the left and (t, 0) on the right, so the first column of M is (1/t, r/t). Here t includes the propagation across the spacer, and t ≠ 0, since otherwise ψ and ψ′ would vanish at the right edge and hence everywhere.

As V is real, ψ* is also a solution. Conjugating the definitions shows that its amplitudes are (B*, A*). The pair (r*, 1) on the left therefore belongs to (0, t*) on the right, and

M = [[1/t, r*/t*], [r/t, 1/t*]].

The conserved current is proportional to |A|² − |B|², so 1 − |r|² = |t|² = T₁. It follows that det M = (1 − |r|²)/|t|² = 1.

A Bloch wave is multiplied by e^{iφ} across a cell, so M has the eigenvalue e^{−iφ}. The other eigenvalue is e^{iφ}, because their product is 1. Half the trace gives

c ≡ cos φ = Re(1/t).

A miniband is an unbroken energy interval with |c| < 1.

**N cells**

Every 2 × 2 matrix satisfies its characteristic equation, here M² = 2cM − 1. Define U₋₁ = 0, U₀ = 1 and U_n = 2cU_{n−1} − U_{n−2}. Then

M^n = U_{n−1}M − U_{n−2}.

This holds for n = 1. If it holds for n, multiplication by M gives

M^{n+1} = U_{n−1}(2cM − 1) − U_{n−2}M = U_n M − U_{n−1},

which is the same statement for n + 1. The U_n are the Chebyshev polynomials of the second kind. The identity sin (n+1)φ + sin (n−1)φ = 2 cos φ sin nφ and the starting values show that

U_{N−1}(cos φ) = sin Nφ / sin φ.

M^N has the same form as M, with amplitudes r_N and t_N. Its lower left element is r_N/t_N = U_{N−1} r/t. Write β = r/t, so that |β|² = (1 − T₁)/T₁. Since |r_N/t_N|² = 1/T_N − 1,

T_N = 1 / [1 + |β|² sin² Nφ / sin² φ].

This answers (a). The last cell contains a spacer that is not between barriers, but removing it changes a phase and not T_N. The barrier need not be mirror symmetric.

**Where the transmission is unity**

T_N = 1 requires U_{N−1} = 0 or β = 0. Inside a band, U_{N−1} vanishes at

φ = mπ/N, m = 1, …, N−1.

The band edges do not belong to this list. The recursion at c = ±1 gives U²_{N−1} = N², so there T_N = 1/(1 + N²|β|²). In a gap put |c| = cosh θ with θ > 0; then U²_{N−1} = sinh² Nθ / sinh² θ, which is positive. Nor can β vanish in a gap, because β = 0 means |t| = 1 and therefore |c| = |Re(1/t)| ≤ 1.

It remains to show that a band contains each phase once. Take the Bloch wave normalised to one cell and let χ = ∂ψ/∂E. Differentiating the Schrödinger equation with respect to E gives

−(ħ²/2m)χ″ + (V − E)χ = ψ.

Multiply this by ψ*, subtract χ times the equation for ψ*, and integrate over the cell:

−(ħ²/2m)[ψ*χ′ − χψ*′]₀^d = ∫|ψ|² dx = 1.

From ψ(d) = e^{iφ}ψ(0) it follows that χ(d) = e^{iφ}[χ(0) + i(dφ/dE)ψ(0)], and the derivatives obey the same relation. In the bracket the terms with χ(0) and χ′(0) cancel, which leaves

i(dφ/dE)(ψ*ψ′ − ψψ*′) = −2(dφ/dE) Im(ψ*ψ′).

With the current J = (ħ/m) Im(ψ*ψ′) the result is

ħJ dφ/dE = 1.

Thus dφ/dE cannot vanish inside a band. The phase, and with it c, is strictly monotonic, so a band with two finite ends runs from c = 1 to c = −1 or the reverse.

Both ends are finite, and the lower one lies above E = 0. To see this, let u and s be the real solutions with u(0) = 1, u′(0) = 0 and s(0) = 0, s′(0) = 1. The matrix carrying (ψ, ψ′) across the cell is M⁻¹ in another basis. For a 2 × 2 matrix of determinant 1 the inverse has the same trace, so 2c = u(d) + s′(d). At E ≤ 0 both solutions curve upwards while positive, because ψ″ = (2m/ħ²)(V − E)ψ ≥ 0. Hence u(d) ≥ 1 and s′(d) ≥ 1, and since V is not zero throughout, c > 1. At high energy, on the other hand, a bounded potential hardly reflects and c approaches cos kd. This oscillates, which a monotonic c cannot follow, so every band ends.

The answer to (b) is therefore that each miniband has N−1 collective points with T_N = 1, at φ = mπ/N. Any energy inside the band at which a single barrier is transparent, β = 0, adds a further point unless it coincides with one of these. The total is N−1 in bands without such an extra energy.

The points are true maxima. T_N cannot exceed 1, and the zeros of βU_{N−1} are isolated: this function is analytic in E, and if β vanished on an interval it would vanish at all E > 0, contradicting c > 1 near E = 0.

If attractive wells pulled part of a band below the lead bottom, that part could not be reached and the count could be smaller. If a gap closes, bands must still be counted between successive energies with c = ±1. If β = 0 falls at c = ±1, then |t| = 1 and Re(1/t) = ±1 force t = ±1, so M = ±1 and T_N = 1 there; this unit point lies on a band edge, inside no miniband, and is not part of the count.

**Widths**

Put φ = φ_m + δ. Then sin² Nφ = sin² Nδ ≈ N²δ², and T_N = 1/2 at δ = ± sin φ_m/(N|β|). The full width at half maximum is

Γ_m ≈ 2 sin φ_m / (N|β||dφ/dE|).

This is the leading term for |β| ≫ 1, when Nδ is small and φ(E) is nearly straight across the peak.

**The rectangular barrier**

Let κ = √(2m(V₀ − E))/ħ. The pair (ψ, ψ′) is carried across the barrier and the spacer by

P_b = [[cosh κb, sinh κb/κ], [κ sinh κb, cosh κb]],

P_w = [[cos kw, sin kw/k], [−k sin kw, cos kw]].

Half the trace of P_wP_b is

cos φ = cosh κb cos kw + [(κ² − k²)/(2kκ)] sinh κb sin kw.

For β, take t at the right edge of the barrier. The spacer would multiply t by e^{ikw}, which changes the phase of β but not |β|. Apply the inverse of P_b to the outgoing pair (t, ikt):

ψ(0) = t(cosh κb − ik sinh κb/κ), ψ′(0) = t(ik cosh κb − κ sinh κb).

On the left r = [ψ(0) − ψ′(0)/(ik)]/2. The cosh terms cancel, and

β = r/t = −i[(k² + κ²)/(2kκ)] sinh κb,

|β|² = V₀² sinh² κb / [4E(V₀ − E)],

where k² + κ² = 2mV₀/ħ² was used.

At E = 49.92 meV, for instance, k = 0.362 nm⁻¹ and κ = 0.810 nm⁻¹. The two terms of cos φ are −1.485 and 1.794, with sum 0.309 = cos(2π/5). This is the peak m = 2. There |β|² = 10.6, so one barrier transmits 1/11.6 = 0.086, while five transmit fully.

Solving cos φ = cos(mπ/5) by numerical root finding gives all four peaks of the lowest band. The width law uses a numerical derivative of cos φ. The direct width is the distance between the two energies with T₅ = 1/2, where T₅ comes from solving the matching conditions at all interfaces.

m | E (meV) | T₁ | law (meV) | direct (meV)
1 | 45.56 | 0.078 | 0.331 | 0.334
2 | 49.92 | 0.086 | 1.027 | 1.042
3 | 56.17 | 0.097 | 1.320 | 1.339
4 | 62.27 | 0.109 | 0.650 | 0.657

The law is within 1.5 % of the direct width. For 4 nm barriers the largest error, relative to the direct width, falls to 0.05 %.

The band extends from 44.0 to 65.0 meV. At its edges T₅ is 0.003 and 0.005. At φ = π/2, which lies at 52.9 meV, sin² 5φ / sin² φ = 1, so five barriers transmit as much as one, 0.091.

Above the barrier κ = iq, and sinh² κb becomes −sin² qb. One barrier is then transparent at qb = π, that is, at

E = 0.3 eV + (π/2)²/2.625 eV = 1.240 eV.

This energy lies in the fifth band, at φ = 0.446π. A numerical search for zeros of the reflection finds five unit points there, at 1.116, 1.217, 1.240, 1.322 and 1.432 eV. Four are collective, and the middle one belongs to the single barrier.

The derivation rests on identical cells; with unequal barriers the unit points are no longer guaranteed. With the first barrier widened to 3 nm, for example, a scan over the energy range of the original lowest band finds no unit point and a highest transmission of 0.62.

**Comparison**

The estimate gave the right number of collective peaks and the right phases. Its centre, 55 meV, is close to the 52.9 meV found at φ = π/2. The estimated band width of 12 meV is too small against 20.9 meV, and the peak widths are too small by factors between about 2 and 5.

Most of this comes from the bare exponential. For large κb the exact |β|² gives T₁ ≈ [16E(V₀ − E)/V₀²] exp(−2κb), whose prefactor, 2.3 at 52.9 meV, was left out. Using κ₀ = 0.887 nm⁻¹ in place of κ = 0.805 nm⁻¹ at that energy lost a further factor exp[2(κ₀ − κ)b] ≈ 1.4. Putting the exact mid-phase values E = 52.9 meV and T₁ = 0.0914 into the scaling formulas gives

4Δ = 4 × 52.9 × √0.0914/π meV = 20.4 meV,

and peak widths of 0.43 meV (outer) and 1.11 meV (inner).

The two width formulas agree in form. For opaque barriers 1/|β| ≈ √T₁, and the coupled-well levels have dE/dφ = 2Δ sin φ. Inserting both into the exact width law returns (4/N) sin² φ_m · E₀T₁/π.

The estimate makes the pattern symmetric about the band centre, whereas the exact peak at m = 4 is about twice as wide as that at m = 1. From m = 1 to m = 4, |β| falls from 3.44 to 2.87, which accounts for a factor 1.2. By the width law the remaining factor of about 1.6 is the ratio of the slopes dE/dφ, which the estimate takes as equal at these two phases.

Numerical values quoted here were computed with a short program.
